# Warming of Isolated Copper When Its Grain Boundaries Disappear: verification in Python

```python
"""Heating of isolated copper when all its grain boundaries disappear.

Result under test:  rise = 2 h / (L c)
  h  excess enthalpy of the boundaries per area (J/m^2)
  L  mean linear intercept: mean distance between boundary crossings on random lines
  c  heat capacity of the crystal per volume (J/(m^3 K))
The boundary area per volume is 2/L for isotropic boundaries and pi/(2L) for
upright (columnar) boundaries when L is measured in the film plane.
Material values are rough typical ones for copper and silicon oxide.
"""
import itertools
import numpy as np
from scipy.constants import k as kB, e as charge
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.spatial import Voronoi
from scipy.special import erfcx

rng = np.random.default_rng(12)

# ---------- inputs (SI) ----------
h_gb = 0.6
L = 20e-9
T0 = 300.0
c_cu = 3.45e6
a_cu = 0.3615e-9
theta_debye = 320.0
theta_einstein = 240.0
softening = 0.10
twin_fraction, h_twin = 0.30, 0.03
L_final = 200e-9
core_width = 0.5e-9
d_film, b_oxide = 100e-9, 500e-9
k_oxide, c_oxide = 1.4, 1.65e6


# ---------- geometry of grain structures in a periodic unit box ----------
def periodic_images(seeds):
    """All seeds in the box and its neighbouring boxes; mask marks the originals."""
    dim = seeds.shape[1]
    shifts = list(itertools.product((-1, 0, 1), repeat=dim))
    points = np.vstack([seeds + np.array(s) for s in shifts])
    central = np.repeat([not any(s) for s in shifts], len(seeds))
    return points, central


def facet_size(vertices, normal):
    """Length of an edge (2D) or area of a convex polygon (3D)."""
    if vertices.shape[1] == 2:
        return np.linalg.norm(vertices[1] - vertices[0])
    normal = normal / np.linalg.norm(normal)
    rel = vertices - vertices.mean(axis=0)
    e1 = rel[0] / np.linalg.norm(rel[0])
    e2 = np.cross(normal, e1)
    x, y = rel @ e1, rel @ e2
    order = np.argsort(np.arctan2(y, x))
    x, y = x[order], y[order]
    return 0.5 * abs(np.sum(x * np.roll(y, -1) - y * np.roll(x, -1)))


def boundary_density(seeds):
    """Boundary area per volume (3D) or length per area (2D) from the facets."""
    points, central = periodic_images(seeds)
    vor = Voronoi(points)
    total = 0.0
    for (p, q), verts in zip(vor.ridge_points, vor.ridge_vertices):
        owners = int(central[p]) + int(central[q])
        if owners:
            assert min(verts) >= 0
            size = facet_size(vor.vertices[verts], points[q] - points[p])
            total += 0.5 * owners * size
    return total


def crossings_per_length(seeds, segments=4000, length=0.5):
    """Count changes of the nearest seed along random straight segments."""
    points, _ = periodic_images(seeds)
    dim = seeds.shape[1]
    count = 0
    for _ in range(segments):
        start = rng.random(dim)
        direction = rng.normal(size=dim)
        direction /= np.linalg.norm(direction)
        rel = points - start
        dist2 = np.einsum("ij,ij->i", rel, rel)
        along = rel @ direction
        owner = int(np.argmin(dist2))
        while True:
            ahead = np.flatnonzero(along > along[owner])
            if len(ahead) == 0:
                break
            t = (dist2[ahead] - dist2[owner]) / (2 * (along[ahead] - along[owner]))
            nearest = int(np.argmin(t))
            if t[nearest] > length:
                break
            count += 1
            owner = int(ahead[nearest])
    return count / (segments * length)


# Tolerance 3 percent: statistical error of the line counts is below 1 percent.
seeds3 = rng.random((150, 3))
product3 = boundary_density(seeds3) / crossings_per_length(seeds3)
assert abs(product3 / 2 - 1) < 0.03

seeds2 = rng.random((150, 2))
product2 = boundary_density(seeds2) / crossings_per_length(seeds2)
assert abs(product2 / (np.pi / 2) - 1) < 0.03

edge = 0.2
ticks = (np.arange(5) + 0.5) * edge
cubes = np.array(list(itertools.product(ticks, repeat=3)))
cube_intercept = 1 / crossings_per_length(cubes) / edge
assert abs(cube_intercept / (2 / 3) - 1) < 0.03

# ---------- stored energy and temperature rise ----------
area_density = 2 / L
u = area_density * h_gb
rise = u / c_cu
n_atoms = 4 / a_cu**3
energy_per_atom = u / n_atoms


def debye_factor(T):
    """Heat capacity of the Debye solid divided by 3 kB per atom."""
    x_max = theta_debye / T
    integral = quad(lambda x: x**4 * np.exp(x) / np.expm1(x)**2, 0, x_max)[0]
    return 3 * integral / x_max**3


debye0 = debye_factor(T0)
assert abs(debye0 - (1 - (theta_debye / T0)**2 / 20)) < 0.004
c_debye = 3 * n_atoms * kB * debye0
assert abs(c_debye / c_cu - 1) < 0.10


def heat_taken_up(dT):
    return c_cu / debye0 * quad(debye_factor, T0, T0 + dT)[0]


rise_variable_c = brentq(lambda dT: heat_taken_up(dT) - u, 1, 60)
assert abs(rise_variable_c / rise - 1) < 0.02
assert abs(rise - 17) < 0.5 and abs(rise_variable_c - 17) < 0.5


# ---------- excess free energy versus excess enthalpy ----------
def oscillator(T, theta):
    """Free energy and mean energy of one oscillator from its level sum."""
    levels = kB * theta * (np.arange(400) + 0.5)
    weights = np.exp(-levels / (kB * T))
    Z = weights.sum()
    return -kB * T * np.log(Z), (levels * weights).sum() / Z


n_layer = n_atoms**(2 / 3)
theta_soft = theta_einstein * (1 - softening)


def vibrational_excess(T):
    soft, bulk = oscillator(T, theta_soft), oscillator(T, theta_einstein)
    return [3 * n_layer * (s - b) for s, b in zip(soft, bulk)]


free0, energy0 = vibrational_excess(T0)
static_part = h_gb - free0            # makes the free energy 0.6 J/m^2 at T0
h_from_levels = static_part + energy0
step = 0.5
slope = (vibrational_excess(T0 + step)[0] - vibrational_excess(T0 - step)[0]) / (2 * step)
assert abs(h_from_levels - (h_gb - T0 * slope)) < 1e-6
classical_entropy = 3 * n_layer * kB * np.log(1 / (1 - softening))
assert abs(-slope / classical_entropy - 1) < 0.10
rise_if_free_energy = 2 * h_from_levels / (L * c_cu)

# ---------- other neglected effects ----------
h_with_twins = (1 - twin_fraction) * h_gb + twin_fraction * h_twin
rise_twins = 2 * h_with_twins / (L * c_cu)
rise_columnar = np.pi / (2 * L) * h_gb / c_cu
rise_partial = rise * (1 - L / L_final)
rise_cube_edge = 3 / L * h_gb / c_cu


# ---------- heat leak from a film through an oxide to a cold substrate ----------
def film_rise(growth_time, cells=200, steps=1000):
    """Film temperature rise at the end of a uniform release of the stored energy."""
    width = b_oxide / cells
    capacity = np.full(cells + 1, c_oxide * width)
    capacity[0] = c_cu * d_film
    link = np.full(cells + 1, k_oxide / width)
    link[0] = link[-1] = 2 * k_oxide / width
    conduct = np.diag(link) + np.diag(np.r_[0.0, link[:-1]])
    conduct -= np.diag(link[:-1], 1) + np.diag(link[:-1], -1)
    dt = growth_time / steps
    advance = np.linalg.inv(np.diag(capacity / dt) + conduct)
    source = np.zeros(cells + 1)
    source[0] = u * d_film / growth_time
    theta = np.zeros(cells + 1)
    for _ in range(steps):
        theta = advance @ (capacity / dt * theta + source)
    return theta[0]


def slow_rise(growth_time):
    return u * d_film * b_oxide / (k_oxide * growth_time)


t_fast, t_slow, t_anneal = 1e-9, 20e-6, 1.0
rise_fast, rise_slow = film_rise(t_fast), film_rise(t_slow)
assert abs(rise_slow / slow_rise(t_slow) - 1) < 0.01
# Short release: the oxide acts as a half-space, for which a closed solution exists.
loss = np.sqrt(k_oxide * c_oxide) / (c_cu * d_film)
y = loss * np.sqrt(t_fast)
half_space = rise * (2 * y / np.sqrt(np.pi) - 1 + erfcx(y)) / y**2
assert abs(rise_fast / half_space - 1) < 0.01

# ---------- output ----------
print("INPUTS (rough typical values for copper)")
print(f"boundary excess enthalpy h = {h_gb:.2f} J/m^2")
print(f"mean linear intercept L = {L*1e9:.0f} nm")
print(f"starting temperature = {T0:.0f} K")
print(f"heat capacity c = {c_cu/1e6:.2f} MJ/(m^3 K)")
print(f"lattice parameter = {a_cu*1e9:.4f} nm")
print(f"Debye temperature = {theta_debye:.0f} K")
print("GEOMETRY TESTS")
print(f"3D Voronoi: area density x intercept = {product3:.3f} (2 expected)")
print(f"2D Voronoi: length density x intercept = {product2:.3f}",
      f"({np.pi/2:.3f} expected)")
print(f"cubes: intercept / edge = {cube_intercept:.3f} ({2/3:.3f} expected)")
print("MAIN ESTIMATE")
print(f"boundary area per volume = {area_density*1e-9:.3f} nm^-1")
print(f"stored energy = {u/1e6:.1f} MJ/m^3")
print(f"atom density = {n_atoms*1e-27:.1f} nm^-3")
print(f"stored energy per atom = {energy_per_atom/charge*1e3:.2f} meV")
print(f"3 kB = {3*kB/charge*1e3:.4f} meV/K per atom")
print(f"rise with 3 kB per atom = {energy_per_atom/(3*kB):.1f} K")
print(f"Debye factor at start = {debye0:.3f}")
print(f"Debye heat capacity = {c_debye/1e6:.2f} MJ/(m^3 K)")
print(f"temperature rise, constant c = {rise:.2f} K")
print(f"temperature rise, c varying with T = {rise_variable_c:.2f} K")
print("NEGLECTED EFFECTS")
print(f"Einstein temperature of layer model = {theta_einstein:.0f} K")
print(f"frequency lowering in one layer = {softening*100:.0f} percent")
print(f"free-energy slope = {slope*1e3:.4f} mJ/(m^2 K)")
print(f"enthalpy if 0.6 is a free energy = {h_from_levels:.3f} J/m^2")
print(f"rise if 0.6 is a free energy = {rise_if_free_energy:.1f} K")
print(f"twins: fraction {twin_fraction:.2f}, energy {h_twin:.2f} J/m^2")
print(f"mean enthalpy with twins = {h_with_twins:.3f} J/m^2")
print(f"rise with twins = {rise_twins:.1f} K")
print(f"rise for columnar grains, L measured in film plane = {rise_columnar:.1f} K")
print(f"rise if 20 nm is a cube edge = {rise_cube_edge:.1f} K")
print(f"rise for growth only to {L_final*1e9:.0f} nm = {rise_partial:.1f} K")
print(f"boundary core width = {core_width*1e9:.1f} nm")
print(f"core width / intercept = {core_width/L*100:.1f} percent")
print("HEAT LEAK (steady release, perfect contact, lower oxide face held at starting temperature)")
print(f"film thickness = {d_film*1e9:.0f} nm, oxide = {b_oxide*1e9:.0f} nm")
print(f"oxide conductivity = {k_oxide:.1f} W/(m K)")
print(f"oxide heat capacity = {c_oxide/1e6:.2f} MJ/(m^3 K)")
print(f"film rise, growth in {t_fast*1e9:.0f} ns = {rise_fast:.1f} K")
print(f"film rise, growth in {t_slow*1e6:.0f} us = {rise_slow:.3f} K")
print(f"slow-growth formula, {t_slow*1e6:.0f} us = {slow_rise(t_slow):.3f} K")
print(f"film rise, growth in {t_anneal:.0f} s = {slow_rise(t_anneal)*1e6:.1f} microkelvin")
print("tests ok")
```

Printed output:

```
INPUTS (rough typical values for copper)
boundary excess enthalpy h = 0.60 J/m^2
mean linear intercept L = 20 nm
starting temperature = 300 K
heat capacity c = 3.45 MJ/(m^3 K)
lattice parameter = 0.3615 nm
Debye temperature = 320 K
GEOMETRY TESTS
3D Voronoi: area density x intercept = 2.000 (2 expected)
2D Voronoi: length density x intercept = 1.568 (1.571 expected)
cubes: intercept / edge = 0.666 (0.667 expected)
MAIN ESTIMATE
boundary area per volume = 0.100 nm^-1
stored energy = 60.0 MJ/m^3
atom density = 84.7 nm^-3
stored energy per atom = 4.42 meV
3 kB = 0.2585 meV/K per atom
rise with 3 kB per atom = 17.1 K
Debye factor at start = 0.945
Debye heat capacity = 3.32 MJ/(m^3 K)
temperature rise, constant c = 17.39 K
temperature rise, c varying with T = 17.34 K
NEGLECTED EFFECTS
Einstein temperature of layer model = 240 K
frequency lowering in one layer = 10 percent
free-energy slope = -0.0802 mJ/(m^2 K)
enthalpy if 0.6 is a free energy = 0.624 J/m^2
rise if 0.6 is a free energy = 18.1 K
twins: fraction 0.30, energy 0.03 J/m^2
mean enthalpy with twins = 0.429 J/m^2
rise with twins = 12.4 K
rise for columnar grains, L measured in film plane = 13.7 K
rise if 20 nm is a cube edge = 26.1 K
rise for growth only to 200 nm = 15.7 K
boundary core width = 0.5 nm
core width / intercept = 2.5 percent
HEAT LEAK (steady release, perfect contact, lower oxide face held at starting temperature)
film thickness = 100 nm, oxide = 500 nm
oxide conductivity = 1.4 W/(m K)
oxide heat capacity = 1.65 MJ/(m^3 K)
film rise, growth in 1 ns = 15.7 K
film rise, growth in 20 us = 0.107 K
slow-growth formula, 20 us = 0.107 K
film rise, growth in 1 s = 2.1 microkelvin
tests ok
```
